**Screw dislocation as an effective flux: transport width and neglected effects**

For an ideal point core, the transport cross section per unit length is 2 sin²(k_z b/2)/k_perp, where b is the Burgers length and k_z and k_perp are the wavevector components along and across the line. The program asserts that a small three-dimensional dislocated crystal, with bonds found from atomic heights, has the same spectrum as square lattices carrying the phase k_z b. It also asserts the width against the momentum flux through a circle and against an angular integral of the damped partial-wave amplitude. Lattice discs and a radial integration test the role of a finite core. The output shows that a small transparent core halves the width at small flux but leaves it nearly unchanged at half flux. For rough parameters in the regime of n-type GaN, an ideal point core gives a width of 0.0249 nm and a mobility loss of about 0.0015 cm²/(V s) on a background of 500 cm²/(V s). Estimates for an impenetrable core, second-order strain and line charge show that these can outweigh the flux effect.

## Program and output

```python
# Result under test: a screw dislocation (Burgers length b, line along z) acts on an
# electron of wavevector (k_perp, k_z) as a flux alpha = k_z b/(2 pi), with transport
# cross section per unit length  sigma = 2 sin^2(k_z b/2)/k_perp  for an ideal point core.
# l: angular number; delta_l: phase shift; r0: core radius; eta: extra core phase.
# The program also tests what a finite core does and sizes neglected effects.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import eigsh
from scipy.special import jv, jvp, yv, yvp

pi = np.pi

# ---------- symbolic: derivative at fixed lattice height, and the strain field ----------
phi, Z, b_s, kz_s, l_s = sp.symbols('phi Z b k_z l', real=True)
wave = sp.exp(sp.I*l_s*phi + sp.I*kz_s*(Z + b_s*phi/(2*sp.pi)))
centrifugal = sp.simplify(-sp.diff(wave, phi, 2)/wave)
assert sp.simplify(centrifugal - (l_s + kz_s*b_s/(2*sp.pi))**2) == 0
xs, ys = sp.symbols('x y', real=True)
shear = (-ys/(xs**2 + ys**2), xs/(xs**2 + ys**2))
# shear-induced polarization along this field carries no bulk charge
assert sp.simplify(sp.diff(shear[0], xs) + sp.diff(shear[1], ys)) == 0

# ---------- dislocated crystal against flux lattice ----------
def columns(radius, square=False):
    n = int(np.ceil(radius))
    c = np.arange(-n, n) + 0.5
    return [(x, y) for x in c for y in c if square or x*x + y*y < radius**2]

def flux_lattice(sites, phase):
    """4 - (sum of hops), hop amplitude 1, flux 'phase' in the central plaquette."""
    index = {s: i for i, s in enumerate(sites)}
    rows, cols, vals = [], [], []
    for (x, y), i in index.items():
        rows.append(i)
        cols.append(i)
        vals.append(4.0 + 0j)
        for other in ((x + 1, y), (x, y + 1)):
            if other in index:
                j = index[other]
                cut = (other[0] == x and y < 0 < other[1] and x < 0)
                amp = -np.exp(1j*phase) if cut else -1.0 + 0j
                rows += [i, j]
                cols += [j, i]
                vals += [amp, np.conj(amp)]
    return csc_matrix((vals, (rows, cols)), shape=(len(sites), len(sites)))

sites = columns(3, square=True)
layers = 5
height = [np.arctan2(y, x)/(2*pi) for x, y in sites]
crystal = np.zeros((len(sites)*layers,)*2)
for i, (x, y) in enumerate(sites):
    for n in range(layers):
        here = i*layers + n
        for step in (1, -1):
            crystal[here, i*layers + (n + step) % layers] -= 1
        for j, (u, v) in enumerate(sites):
            if abs(abs(x - u) + abs(y - v) - 1) < 1e-9:
                # neighbour is the atom of the adjacent column closest in height
                m = n + int(round(height[i] - height[j]))
                crystal[here, j*layers + m % layers] -= 1
assert np.allclose(crystal, crystal.T)
spectrum_3d = np.linalg.eigvalsh(crystal)
spectrum_2d = []
for q in range(layers):
    kb = 2*pi*q/layers
    plane = flux_lattice(sites, kb).toarray()
    spectrum_2d += list(np.linalg.eigvalsh(plane) - 4 - 2*np.cos(kb))
lattice_error = np.max(np.abs(spectrum_3d - np.sort(spectrum_2d)))
assert lattice_error < 1e-10

# ---------- continuum limit: lowest level of a disc with central flux ----------
def ground(radius, alpha):
    matrix = flux_lattice(columns(radius), 2*pi*alpha)
    start = np.ones(matrix.shape[0], dtype=complex)
    return eigsh(matrix, k=1, sigma=0, which='LM', v0=start,
                 return_eigenvectors=False)[0].real

def ideal_ratio(alpha):
    zero = brentq(lambda s: jv(alpha, s), 2.0, 3.5)
    zero0 = brentq(lambda s: jv(0, s), 2.0, 3.0)
    return (zero/zero0)**2

disc = {}
for radius in (24, 48):
    base = ground(radius, 0.0)
    for a in (0.05, 0.5):
        disc[radius, a] = ground(radius, a)/base
# remaining deviation at half flux is of order (lattice spacing)/(disc radius)
assert abs(disc[48, 0.5]/ideal_ratio(0.5) - 1) < 0.05
# at small flux a finite lattice core does not enforce the regular solution
assert 0 < disc[48, 0.05] - 1 < 0.5*(ideal_ratio(0.05) - 1)

# ---------- phase shifts and transport width ----------
def phase_shift(l, alpha, x0=None, core='ideal', g=0.0):
    """x0 = k_perp r0; g = strength of an extra g/r^2 term outside the core."""
    nu = np.sqrt((l + alpha)**2 + g)
    eta = 0.0
    if core != 'ideal' and abs(l) <= 12:
        if core == 'hard':
            eta = np.arctan(jv(nu, x0)/yv(nu, x0))
        else:
            slope = jvp(abs(l), x0)/jv(abs(l), x0)
            eta = np.arctan((jvp(nu, x0) - slope*jv(nu, x0))
                            / (yvp(nu, x0) - slope*yv(nu, x0)))
    return pi/2*(abs(l) - nu) + eta

def k_sigma(alpha, **kw):
    d = np.array([phase_shift(l, alpha, **kw) for l in range(-200, 201)])
    return 2*np.sum(np.sin(np.diff(d))**2)

# momentum flux of the full wave through a circle
def force_widths(alpha, k, r):
    theta = 2*pi*np.arange(512)/512
    psi = np.zeros(512, complex)
    d_r = np.zeros(512, complex)
    d_t = np.zeros(512, complex)
    for l in range(-60, 61):
        nu = abs(l + alpha)
        c = (-1)**l*np.exp(-1j*pi*nu/2)*np.exp(1j*l*theta)
        psi += c*jv(nu, k*r)
        d_r += c*k*jvp(nu, k*r)
        d_t += c*1j*(l + alpha)/r*jv(nu, k*r)
    t_rr = 0.5*(abs(d_r)**2 - abs(d_t)**2 + k*k*abs(psi)**2)
    t_tr = (np.conj(d_r)*d_t).real
    fx = -2*pi*r*np.mean(np.cos(theta)*t_rr - np.sin(theta)*t_tr)
    fy = -2*pi*r*np.mean(np.sin(theta)*t_rr + np.cos(theta)*t_tr)
    return fx/k**2, fy/k**2

for a in (0.0, 0.13, 0.5, 0.8):
    for k, r in ((1.0, 5.0), (1.7, 2.0)):
        along, across = force_widths(a, k, r)
        assert abs(along - 2*np.sin(pi*a)**2/k) < 1e-8
        assert abs(across + np.sin(2*pi*a)/k) < 1e-8
        assert abs(along - k_sigma(a)/k) < 1e-8
force_demo = force_widths(0.13, 1.0, 5.0)

# Abel-summed amplitude, then the angular integral
a_test, damping = 0.3, 0.998
angles = 2*pi*(np.arange(600) + 0.5)/600
amplitude = np.zeros(600, complex)
for l in range(-7000, 7001):
    s_minus_1 = np.exp(2j*phase_shift(l, a_test)) - 1
    amplitude += s_minus_1*damping**abs(l)*np.exp(1j*l*angles)
dsigma = abs(amplitude)**2/(2*pi)
middle = (angles > 1) & (angles < 2*pi - 1)
formula = np.sin(pi*a_test)**2/(2*pi*np.sin(angles/2)**2)
# the finite damping leaves an error of order 1 - damping
assert np.max(abs(dsigma[middle]/formula[middle] - 1)) < 0.02
angular = 2*pi*np.mean((1 - np.cos(angles))*dsigma)
assert abs(angular/(2*np.sin(pi*a_test)**2) - 1) < 0.02

# finite core: direct radial integration of the l = 0 channel
def integrated_phase(alpha, x0, x_end=400.0):
    def rhs(strength):
        return lambda x, u: [u[1], -u[1]/x - (1 - strength/x**2)*u[0]]
    opts = dict(rtol=1e-8, atol=1e-10)
    inner = solve_ivp(rhs(0.0), (1e-6, x0), [1.0, 0.0], **opts).y[:, -1]
    u, du = solve_ivp(rhs(alpha**2), (x0, x_end), inner, **opts).y[:, -1]
    w = np.sqrt(x_end)*u
    dw = np.sqrt(x_end)*du + 0.5*u/np.sqrt(x_end)
    return np.arctan2(-dw, w) - x_end + pi/4

gap = integrated_phase(0.3, 0.2) - phase_shift(0, 0.3, x0=0.2, core='open')
assert abs(np.sin(gap)) < 2e-3   # asymptotic form is read at finite distance

eta0 = phase_shift(0, 0.1, x0=0.05, core='open') + pi*0.1/2
one_channel = 2*(1 - np.cos(pi*0.1)*np.cos(pi*0.1 - 2*eta0))
assert abs(k_sigma(0.1, x0=0.05, core='open')/one_channel - 1) < 0.01
small_ratio = k_sigma(0.01, x0=0.05, core='open')/k_sigma(0.01)
half_ratio = k_sigma(0.5, x0=0.05, core='open')/k_sigma(0.5)
assert abs(small_ratio - 0.5) < 0.01
assert abs(half_ratio - 1) < 0.02

# ---------- worked example: rough values in the regime of n-type GaN ----------
b = 0.52                 # nm
mass = 0.20              # electron masses
temperature = 300.0      # K
line_density = 1e9       # cm^-2
carriers = 1e17          # cm^-3
permittivity = 9.0
mobility0 = 500.0        # cm^2/(V s), chosen background
deformation = 8.0        # eV, rough scale
m_si = mass*const.m_e
kT = const.k*temperature/const.e
h2m = const.hbar**2/m_si/const.e*1e18          # hbar^2/m in eV nm^2
kz = np.sqrt(kT/h2m)
kp = np.sqrt(2*kT/h2m)
alpha = kz*b/(2*pi)
sigma = 2*np.sin(kz*b/2)**2/kp
assert abs(sigma*kp/k_sigma(alpha) - 1) < 1e-8
base_rate = line_density*1e4*const.hbar/m_si
v_perp = const.hbar*kp*1e9/m_si
rate = line_density*1e4*v_perp*sigma*1e-9
assert abs(rate/(2*base_rate*np.sin(kz*b/2)**2) - 1) < 1e-10

def thermal(func, width=kz):
    f = lambda t: func(t*width)*np.exp(-t*t/2)/np.sqrt(2*pi)
    return quad(f, -9, 9, epsabs=0, epsrel=1e-10, limit=200)[0]

mean_rate = thermal(lambda q: 2*base_rate*np.sin(q*b/2)**2)
closed_rate = base_rate*(1 - np.exp(-b*b*kT/h2m/2))
assert abs(mean_rate/closed_rate - 1) < 1e-7
rate0 = const.e/(m_si*mobility0*1e-4)
loss = thermal(lambda q: 2*base_rate*np.sin(q*b/2)**2
               / (rate0 + 2*base_rate*np.sin(q*b/2)**2))

# neglected effects
r0 = b/2
x0 = kp*r0
sigma_open = k_sigma(alpha, x0=x0, core='open')/kp
sigma_hard = k_sigma(alpha, x0=x0, core='hard')/kp
g = deformation*(b/(2*pi))**2/h2m   # from energy deformation*(b/(2 pi r))^2/2
sigma_strain = k_sigma(alpha, x0=x0, core='open', g=g)/kp
eps = permittivity*const.epsilon_0
kappa = np.sqrt(const.e*carriers*1e6/(eps*kT))*1e-9
line_energy = const.e/eps*1e9/b     # eV, one electron per length b
pref = (line_energy/h2m)**2/(2*pi*kp)
born = pref*quad(lambda t: (1 - np.cos(t))
                 / (4*kp**2*np.sin(t/2)**2 + kappa**2)**2, 0, 2*pi,
                 points=[0.1, 0.5, 2*pi - 0.5, 2*pi - 0.1], limit=300)[0]
born_closed = pref*2*pi*kappa**2/(kappa**2*(4*kp**2 + kappa**2))**1.5
assert abs(born/born_closed - 1) < 1e-6
filling = np.sqrt(sigma/born)
path_phase = filling*line_energy/(2*pi)*pi/kappa/(h2m*kp)
assert path_phase < 1               # weak enough for a Born estimate
heavy = thermal(lambda q: 2*base_rate*np.sin(q*b/2)**2, kz*np.sqrt(1.1))
band_states = 2*(m_si*const.k*temperature/(2*pi*const.hbar**2))**1.5*1e-6
half_coupling = np.sin(0.5*kz*b/2)**2/np.sin(kz*b/2)**2
skew = base_rate*np.sin(kz*b)/rate0

print(f"3D crystal vs flux lattice, max difference: {lattice_error:.1e} hop")
for a in (0.05, 0.5):
    print(f"disc level ratio, flux {a}: R=24 {disc[24, a]:.4f}, "
          f"R=48 {disc[48, a]:.4f}, ideal {ideal_ratio(a):.4f}")
    print(f"  shift from R=24 to R=48: {disc[48, a] - disc[24, a]:+.4f}")
print(f"force widths, flux 0.13, k=1: along {force_demo[0]:.6f}, "
      f"across {force_demo[1]:.6f}")
print(f"angular integral, flux 0.3: {angular:.4f}, "
      f"formula {2*np.sin(pi*a_test)**2:.4f} (units 1/k)")
print(f"open/ideal core, k r0=0.05: flux 0.01 {small_ratio:.4f}, "
      f"flux 0.5 {half_ratio:.4f}")
print(f"input Burgers length: {b:.2f} nm")
print(f"input mass: {mass:.2f} electron masses")
print(f"input temperature: {temperature:.0f} K")
print(f"input dislocation density: {line_density:.1e} cm^-2")
print(f"input carrier density: {carriers:.1e} cm^-3")
print(f"input relative permittivity: {permittivity:.1f}")
print(f"input background mobility: {mobility0:.0f} cm^2/(V s)")
print(f"input deformation energy: {deformation:.1f} eV")
print(f"thermal energy: {kT:.5f} eV")
print(f"k_z: {kz:.4f} nm^-1")
print(f"k_perp: {kp:.4f} nm^-1")
print(f"phase k_z b: {kz*b:.4f} rad")
print(f"flux alpha: {alpha:.5f}")
print(f"ideal transport width: {sigma:.5f} nm")
print(f"half-flux width at same k_perp: {2/kp:.3f} nm")
print(f"transverse speed: {v_perp:.3e} m/s")
print(f"relaxation rate of this electron: {rate:.3e} s^-1")
print(f"thermal mean rate: {mean_rate:.3e} s^-1")
print(f"background rate: {rate0:.3e} s^-1")
print(f"mobility loss: {mobility0*loss:.3e} cm^2/(V s)")
print(f"core radius used: {r0:.2f} nm")
print(f"core factor (k_perp r0)^(2 alpha): {x0**(2*alpha):.4f}")
print(f"width, transparent core: {sigma_open:.5f} nm")
print(f"  ratio to ideal: {sigma_open/sigma:.4f}")
print(f"width, impenetrable core: {sigma_hard:.3f} nm")
print(f"  ratio to ideal: {sigma_hard/sigma:.1f}")
print(f"second-order strain strength g: {g:.4f}")
print(f"width with repulsive strain term: {sigma_strain:.4f} nm")
print(f"  ratio to ideal: {sigma_strain/sigma:.2f}")
print(f"screening length: {1/kappa:.2f} nm")
print(f"mean filling giving equal Born width, evenly spread charge: {100*filling:.3f} percent")
print(f"  phase along a central path: {path_phase:.3f} rad")
print(f"ideal width factor if the whole flux is halved: {half_coupling:.4f}")
print(f"mean-rate change, 10 percent heavier m_z: "
      f"{100*(heavy/mean_rate - 1):.2f} percent")
print(f"band-curvature scale (k_perp b)^2/12: {(kp*b)**2/12:.5f}")
print(f"carrier density / band density of states: {carriers/band_states:.4f}")
print(f"one-sign skew rate (ideal core) / background rate: {skew:.2e}")
print("OK")
```

Running it gives:

```
3D crystal vs flux lattice, max difference: 1.5e-14 hop
disc level ratio, flux 0.05: R=24 1.0125, R=48 1.0146, ideal 1.0648
  shift from R=24 to R=48: +0.0021
disc level ratio, flux 0.5: R=24 1.6813, R=48 1.6940, ideal 1.7066
  shift from R=24 to R=48: +0.0127
force widths, flux 0.13, k=1: along 0.315453, across -0.728969
angular integral, flux 0.3: 1.3078, formula 1.3090 (units 1/k)
open/ideal core, k r0=0.05: flux 0.01 0.5000, flux 0.5 0.9983
input Burgers length: 0.52 nm
input mass: 0.20 electron masses
input temperature: 300 K
input dislocation density: 1.0e+09 cm^-2
input carrier density: 1.0e+17 cm^-3
input relative permittivity: 9.0
input background mobility: 500 cm^2/(V s)
input deformation energy: 8.0 eV
thermal energy: 0.02585 eV
k_z: 0.2605 nm^-1
k_perp: 0.3684 nm^-1
phase k_z b: 0.1355 rad
flux alpha: 0.02156
ideal transport width: 0.02486 nm
half-flux width at same k_perp: 5.429 nm
transverse speed: 2.132e+05 m/s
relaxation rate of this electron: 5.302e+07 s^-1
thermal mean rate: 5.286e+07 s^-1
background rate: 1.759e+13 s^-1
mobility loss: 1.503e-03 cm^2/(V s)
core radius used: 0.26 nm
core factor (k_perp r0)^(2 alpha): 0.9038
width, transparent core: 0.01242 nm
  ratio to ideal: 0.4997
width, impenetrable core: 3.088 nm
  ratio to ideal: 124.2
second-order strain strength g: 0.1438
width with repulsive strain term: 1.3002 nm
  ratio to ideal: 52.29
screening length: 11.34 nm
mean filling giving equal Born width, evenly spread charge: 0.179 percent
  phase along a central path: 0.280 rad
ideal width factor if the whole flux is halved: 0.2503
mean-rate change, 10 percent heavier m_z: 9.95 percent
band-curvature scale (k_perp b)^2/12: 0.00306
carrier density / band density of states: 0.0446
one-sign skew rate (ideal core) / background rate: 4.44e-05
OK
```
